# Hysteresis-free negative capacitance and surface-voltage gain in a MOS capacitor: a numerical check

```python
"""
Ferroelectric (single domain) in series with a MOS capacitor on p-type silicon.
Result under test: the quasi-static charge-voltage curve has no hysteresis when
  |C_F| > C_MOS   at every charge where C_F < 0,   1/C_MOS = 1/C_ox + 1/C_s,
and the surface-potential gain is
  dpsi/dV_G = 1 / (1 + C_s (1/C_ox - 1/|C_F|)).
Symbols: Q gate charge per area, psi surface potential, V_G gate voltage from
flat band, E_F(Q) = a Q + b Q^3 ferroelectric field, t_F its thickness,
C_F = 1/(t_F dE_F/dQ), C_s silicon capacitance, C_ox oxide capacitance.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.linalg import solve_banded, eigh_tridiagonal

q, kB, eps0, hbar, m0 = sc.e, sc.k, sc.epsilon_0, sc.hbar, sc.m_e
nm = 1e-9

# ---- inputs (rough typical values) ----
T_room, T_hot = 300.0, 358.0
P_r, E_c = 0.10, 1.2e8              # C/m2, V/m
t_F, t_ox = 15 * nm, 1.5 * nm
N_A, n_i300, E_gap = 1e24, 1e16, 1.12   # m^-3, m^-3, eV
eps_ox, eps_si = 3.9 * eps0, 11.7 * eps0
g_rough = 5e-10                     # polarization gradient coefficient, m3/F
barrier_eV, mass_ox = 3.1, 0.5      # Si/SiO2 electron barrier, tunnelling mass
C_ox = eps_ox / t_ox
vt = kB * T_room / q


def landau(p_rem, e_coer):
    a = -1.5 * np.sqrt(3) * e_coer / p_rem
    return a, -a / p_rem**2


a_L, b_L = landau(P_r, E_c)


def field_F(Q):
    return a_L * Q + b_L * Q**3


def slope_F(Q, a=a_L, b=b_L):
    return a + 3 * b * Q**2


def minority_ratio(T):
    n_i = n_i300 * (T / 300)**1.5 * np.exp(
        -E_gap * q / (2 * kB) * (1 / T - 1 / 300))
    return (n_i / N_A)**2


def silicon(psi, T=T_room):
    """Gate-side charge and differential capacitance of the silicon."""
    u, r = psi * q / (kB * T), minority_ratio(T)
    f = np.expm1(-u) + u + r * (np.expm1(u) - u)
    Q = np.sign(psi) * np.sqrt(2 * eps_si * kB * T * N_A * f)
    C = eps_si * q * N_A * (-np.expm1(-u) + r * np.expm1(u)) / Q
    return Q, C


def gate_voltage(psi, t):
    Q = silicon(psi)[0]
    return psi + Q / C_ox + t * field_F(Q)


def critical(psi, T=T_room, a=a_L, b=b_L):
    """Largest hysteresis-free thickness and the charge that sets it."""
    Q, C = silicon(psi, T)
    s = slope_F(Q, a, b)
    neg = s < 0
    t = (1 / C_ox + 1 / C[neg]) / -s[neg]
    i = np.argmin(t)
    return t[i], Q[neg][i]


def surface_gain(psi, t):
    Q, C = silicon(psi)
    return 1 / (1 + C * (1 / C_ox + t * slope_F(Q)))


# ---- Landau coefficients reproduce remanence and coercive field ----
p_grid = np.linspace(0, P_r, 20001)
assert abs(np.max(-field_F(p_grid)) / E_c - 1) < 1e-6
assert abs(field_F(P_r)) < 1e-9 * E_c

# ---- silicon charge against direct integration of Poisson's equation ----
L_D = np.sqrt(eps_si * vt / (q * N_A))
r300 = minority_ratio(T_room)
for psi_target in (-0.15, 0.7, 1.1):
    u_end, u_start = psi_target / vt, np.sign(psi_target) * 1e-4

    def reach(x, y, u_end=u_end):
        return y[0] - u_end
    reach.terminal = True
    sol = solve_ivp(lambda x, y: [y[1], -np.expm1(-y[0])
                                  + r300 * np.expm1(y[0])],
                    (0, 200), [u_start, u_start], method="DOP853",
                    events=reach, rtol=1e-10, atol=1e-13)
    Q_ode = eps_si * vt / L_D * sol.y_events[0][0][1]
    Q_formula, C_formula = silicon(psi_target)
    assert abs(Q_ode / Q_formula - 1) < 1e-5
    d = 1e-5
    C_num = (silicon(psi_target + d)[0] - silicon(psi_target - d)[0]) / (2 * d)
    assert abs(C_num / C_formula - 1) < 1e-5

# ---- critical thickness ----
psi_grid = np.linspace(-0.24, 1.2, 40000)
Q_grid, Cs_grid = silicon(psi_grid)
t_match = 1 / (C_ox * abs(a_L))
t_crit, Q_tight = critical(psi_grid)
t_crit_inv, Q_inv = critical(psi_grid[psi_grid > 0.5])


def sweep_difference(t):
    """Overdamped up and down sweeps; largest charge difference at equal V_G."""
    V = gate_voltage(psi_grid, t).tolist()
    steps = np.arange(V[0], V[-1], 5e-4)
    i, up, down = 0, [], []
    for v in steps:
        while i + 1 < len(V) and V[i + 1] <= v:
            i += 1
        up.append(i)
    for v in steps[::-1]:
        while i > 0 and V[i] > v:
            i -= 1
        down.append(i)
    return np.max(np.abs(Q_grid[up] - Q_grid[down[::-1]]))


jump_below = sweep_difference(0.98 * t_crit)
jump_above = sweep_difference(1.05 * t_crit)
assert jump_below < 1e-4 and jump_above > 3e-3


# ---- closed-form estimate of the critical thickness (strong accumulation) ----
def estimate(p_rem, a):
    Q_star = (vt * C_ox * p_rem**2 / 3)**(1 / 3)
    return (1 + 9 * Q_star**2 / p_rem**2) / (abs(a) * C_ox), Q_star


t_est, Q_est = estimate(P_r, a_L)
assert abs(t_est / t_crit - 1) < 0.02
a_big, b_big = landau(30 * P_r, E_c)
t_big = critical(np.linspace(-0.42, -0.05, 40000), a=a_big, b=b_big)[0]
assert abs(estimate(30 * P_r, a_big)[0] / t_big - 1) < 5e-4


# ---- gains against numerical solution at neighbouring gate voltages ----
def solve_psi(V, t):
    return brentq(lambda p: gate_voltage(p, t) - V, -0.2399, 1.1999,
                  xtol=1e-14, rtol=1e-14)


def numerical_gains(psi, t, h=1e-4):
    V0 = gate_voltage(psi, t)
    hi, lo = solve_psi(V0 + h, t), solve_psi(V0 - h, t)
    v_mos = [p + silicon(p)[0] / C_ox for p in (hi, lo)]
    return (hi - lo) / (2 * h), (v_mos[0] - v_mos[1]) / (2 * h)


for psi in (-0.1, 0.7, 1.0):
    Q, C = silicon(psi)
    C_F_abs = -1 / (t_F * slope_F(Q))
    C_M = 1 / (1 / C + 1 / C_ox)
    gs, gi = numerical_gains(psi, t_F)
    assert abs(gs / surface_gain(psi, t_F) - 1) < 1e-4
    assert abs(gi / (C_F_abs / (C_F_abs - C_M)) - 1) < 1e-4
psi_op = 0.7
Q_op, Cs_op = silicon(psi_op)
t_equal = -1 / (C_ox * slope_F(Q_op))      # here |C_F| equals C_ox
assert numerical_gains(psi_op, 0.98 * t_equal)[0] < 1
assert numerical_gains(psi_op, 1.02 * t_equal)[0] > 1

CF_op = -1 / (t_F * slope_F(Q_op))
CM_op = 1 / (1 / Cs_op + 1 / C_ox)
assert CM_op < CF_op < C_ox and t_F < t_crit
gain_op = surface_gain(psi_op, t_F)
internal_op = CF_op / (CF_op - CM_op)
limit_swing = np.log(10) * vt * 1e3
inv = psi_grid > 0.5
gain_curve = surface_gain(psi_grid[inv], t_F)
i_pk = np.argmax(gain_curve)
psi_pk = psi_grid[inv][i_pk]

# ---- neglected: vacuum part of the displacement, and temperature ----
P = np.linspace(-0.57, 0.57, 40001) * P_r
sP = slope_F(P)
resist = np.interp(P + eps0 * field_F(P), Q_grid, 1 / C_ox + 1 / Cs_grid)
t_crit_vac = np.min(resist * (1 + eps0 * sP) / -sP)
t_crit_hot = critical(psi_grid, T=T_hot)[0]

# ---- neglected: confinement and degeneracy of the inversion layer ----
m_z, m_d, valleys = 0.916 * m0, 0.19 * m0, 2
phi_F = vt * np.log(N_A / n_i300)
N_dep = np.sqrt(4 * eps_si * q * N_A * phi_F) / q


def subband(N):
    """Variational lowest level above the surface band edge, in joule."""
    k = (12 * m_z * q**2 * (N_dep + 11 * N / 32) / (eps_si * hbar**2))**(1 / 3)
    return (hbar * k)**2 / (8 * m_z) + 3 * q**2 / (eps_si * k) * (
        N_dep + 11 * N / 16)


def subband_selfconsistent(N, length=15 * nm, n=600):
    h = length / (n + 1)
    z = h * np.arange(1, n + 1)
    kin = hbar**2 / (2 * m_z * h**2)
    rho = z**2 * np.exp(-z / (0.4 * nm))
    rho /= rho.sum() * h
    for _ in range(60):
        beyond = 1 - (np.cumsum(rho) - rho / 2) * h
        pot = q**2 / eps_si * (N_dep * z + N * (np.cumsum(beyond)
                                                - beyond / 2 + 0.5) * h)
        w, v = eigh_tridiagonal((2 * kin + pot) / q, np.full(n - 1, -kin / q),
                                select="i", select_range=(0, 0))
        rho = 0.5 * rho + 0.5 * v[:, 0]**2 / h
    return w[0] * q


N_inv = Q_inv / q - N_dep
E0_var, E0_sc = subband(N_inv), subband_selfconsistent(N_inv)
assert abs(E0_var / E0_sc - 1) < 0.10      # variational level, one parameter
N = np.geomspace(5e15, 3.2e17, 4000)
dos = valleys * m_d / (np.pi * hbar**2)
kT = kB * T_room
fermi = kT * np.log(np.expm1(N / (dos * kT)))
inv_cap = np.gradient(subband(N) + fermi, N) / q**2
s_q = slope_F(q * (N + N_dep))
ok = s_q < 0
t_crit_q = np.min((1 / C_ox + inv_cap[ok]) / -s_q[ok])

# ---- neglected: oxide field and tunnelling escape ----
F_ox = Q_inv / eps_ox


def decay(x):
    height = barrier_eV * q - E0_var - q * F_ox * x
    return np.sqrt(2 * mass_ox * m0 * max(height, 0.0)) / hbar


action = quad(decay, 0, t_ox)[0]
escape_time = sc.h / E0_var * np.exp(2 * action)


# ---- neglected: lateral break-up into domains, at flat band ----
def admittance(k, t=t_F):
    Y_si = eps_si * np.sqrt(k**2 + (1 + r300) / L_D**2)
    th, ek = np.tanh(k * t_ox), eps_ox * k
    return eps0 * k / np.tanh(k * t) + ek * (Y_si + ek * th) / (ek + Y_si * th)


def admittance_grid(k, h=0.05 * nm):
    nF, nO, nS = (int(round(x / h)) for x in (t_F, t_ox, 60 * nm))
    eps = np.r_[np.full(nF, eps0), np.full(nO, eps_ox), np.full(nS, eps_si)]
    k2 = np.r_[np.full(nF + nO, k**2),
               np.full(nS, k**2 + (1 + r300) / L_D**2)]
    c = eps * k2
    ab = np.zeros((3, len(eps) - 1))
    ab[1] = (eps[:-1] + eps[1:]) / h + h / 2 * (c[:-1] + c[1:])
    ab[0, 1:] = ab[2, :-1] = -eps[1:-1] / h
    source = np.zeros(len(eps) - 1)
    source[nF - 1] = 1.0
    return 1 / solve_banded((1, 1), ab, source)[nF - 1]


for k in (1e7, 2e8, 6e8):
    assert abs(admittance_grid(k) / admittance(k) - 1) < 2e-3
C_fb = 1 / (1 / C_ox + 1 / silicon(1e-5)[1])
assert abs(admittance(1e4) / (eps0 / t_F + C_fb) - 1) < 1e-3
k_grid = np.geomspace(1e7, 3e10, 40000)
soft = -a_L - 1 / (t_F * admittance(k_grid))
g_need = np.max(soft / k_grid**2)
unstable = soft > g_rough * k_grid**2
assert soft[0] < 0 and unstable.any()      # uniform mode stable, ripple not
width_max = np.pi / k_grid[unstable][-1]


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Remanent polarization", P_r * 100, "uC/cm2", ".1f")
show("Coercive field", E_c / 1e8, "MV/cm", ".2f")
show("Ferroelectric thickness", t_F / nm, "nm", ".1f")
show("SiO2 thickness", t_ox / nm, "nm", ".2f")
show("Acceptor density", N_A / 1e6, "cm^-3", ".1e")
show("Intrinsic density at 300 K", n_i300 / 1e6, "cm^-3", ".1e")
show("Temperature", T_room, "K", ".0f")
show("Thermal voltage", vt * 1e3, "mV", ".2f")
show("Landau coefficient a", a_L, "m/F", ".4e")
show("Landau coefficient b", b_L, "m5/(F C2)", ".4e")
show("Oxide capacitance", C_ox * 100, "uF/cm2")
show("Matching thickness (|C_F| = C_ox at Q = 0)", t_match / nm, "nm", ".2f")
show("Critical thickness, full range (classical Boltzmann)", t_crit / nm, "nm", ".2f")
show("Charge that sets it", Q_tight * 100, "uC/cm2")
show("Closed-form critical thickness", t_est / nm, "nm", ".2f")
show("Closed-form tightest charge magnitude", Q_est * 100, "uC/cm2")
show("Critical thickness, inversion side only", t_crit_inv / nm, "nm", ".2f")
show("Charge that sets it, inversion side", Q_inv * 100, "uC/cm2")
show("Sweep charge gap at 0.98 t_crit", jump_below * 100, "uC/cm2", ".4f")
show("Sweep charge gap at 1.05 t_crit", jump_above * 100, "uC/cm2")
show("Subthreshold surface potential", psi_op, "V", ".2f")
show("Gate voltage from flat band there", gate_voltage(psi_op, t_F), "V")
show("Gate charge there", Q_op * 100, "uC/cm2", ".4f")
show("Silicon capacitance there", Cs_op * 100, "uF/cm2", ".4f")
show("C_MOS there", CM_op * 100, "uF/cm2", ".4f")
show("|C_F| there", CF_op * 100, "uF/cm2", ".4f")
show("Internal gain there", internal_op, "", ".4f")
show("Surface gain there", gain_op, "", ".4f")
show("Surface gain without ferroelectric", surface_gain(psi_op, 0), "", ".4f")
show("Surface gain at t_crit", surface_gain(psi_op, t_crit), "", ".4f")
show("Thermal swing limit", limit_swing, "mV/decade", ".2f")
show("Swing of exp(psi/vt), not current, with ferroelectric", limit_swing / gain_op, "mV/decade", ".2f")
show("Swing of exp(psi/vt), not current, without ferroelectric",
     limit_swing / surface_gain(psi_op, 0), "mV/decade", ".2f")
show("Peak surface gain in inversion (classical Boltzmann, overestimate)", gain_curve[i_pk], "", ".2f")
show("Surface potential at peak", psi_pk, "V")
show("Gate charge at peak", silicon(psi_pk)[0] * 100, "uC/cm2")
show("Critical thickness with vacuum term", t_crit_vac / nm, "nm", ".2f")
show("Critical thickness at 358 K", t_crit_hot / nm, "nm", ".2f")
show("Inversion density at tight charge", N_inv / 1e4, "cm^-2", ".2e")
show("Lowest subband, variational", E0_var / q, "eV")
show("Lowest subband, self-consistent", E0_sc / q, "eV")
show("Critical thickness, quantum inversion", t_crit_q / nm, "nm", ".2f")
show("Subthreshold surface gain at that thickness",
     surface_gain(psi_op, t_crit_q), "", ".4f")
show("Oxide field at inversion tight charge", F_ox / 1e8, "MV/cm", ".2f")
show("Oxide field if Q reached P_r", P_r / eps_ox / 1e8, "MV/cm", ".1f")
show("Tunnelling barrier (rough)", barrier_eV, "eV", ".1f")
show("Tunnelling mass (rough)", mass_ox, "m0", ".1f")
show("Tunnelling escape time", escape_time, "s", ".1e")
show("Gradient coefficient (rough)", g_rough, "m3/F", ".1e")
show("g needed against depth-uniform ripples only", g_need, "m3/F", ".1e")
show("Width limit, depth-uniform ripple, rough g", width_max / nm, "nm", ".2f")
print("ALL CHECKS PASSED")
```

It prints:

```
Remanent polarization: 10.0 uC/cm2
Coercive field: 1.20 MV/cm
Ferroelectric thickness: 15.0 nm
SiO2 thickness: 1.50 nm
Acceptor density: 1.0e+18 cm^-3
Intrinsic density at 300 K: 1.0e+10 cm^-3
Temperature: 300 K
Thermal voltage: 25.85 mV
Landau coefficient a: -3.1177e+09 m/F
Landau coefficient b: 3.1177e+11 m5/(F C2)
Oxide capacitance: 2.302 uF/cm2
Matching thickness (|C_F| = C_ox at Q = 0): 13.93 nm
Critical thickness, full range (classical Boltzmann): 15.96 nm
Charge that sets it: -1.168 uC/cm2
Closed-form critical thickness: 15.91 nm
Closed-form tightest charge magnitude: 1.257 uC/cm2
Critical thickness, inversion side only: 16.33 nm
Charge that sets it, inversion side: 1.419 uC/cm2
Sweep charge gap at 0.98 t_crit: 0.0000 uC/cm2
Sweep charge gap at 1.05 t_crit: 2.459 uC/cm2
Subthreshold surface potential: 0.70 V
Gate voltage from flat band there: 0.685 V
Gate charge there: 0.4731 uC/cm2
Silicon capacitance there: 0.3509 uF/cm2
C_MOS there: 0.3045 uF/cm2
|C_F| there: 2.1528 uF/cm2
Internal gain there: 1.1647
Surface gain there: 1.0107
Surface gain without ferroelectric: 0.8677
Surface gain at t_crit: 1.0215
Thermal swing limit: 59.53 mV/decade
Swing of exp(psi/vt), not current, with ferroelectric: 58.90 mV/decade
Swing of exp(psi/vt), not current, without ferroelectric: 68.60 mV/decade
Peak surface gain in inversion (classical Boltzmann, overestimate): 1.34
Surface potential at peak: 1.069 V
Gate charge at peak: 1.063 uC/cm2
Critical thickness with vacuum term: 15.58 nm
Critical thickness at 358 K: 16.23 nm
Inversion density at tight charge: 5.35e+12 cm^-2
Lowest subband, variational: 0.200 eV
Lowest subband, self-consistent: 0.194 eV
Critical thickness, quantum inversion: 19.47 nm
Subthreshold surface gain at that thickness: 1.0629
Oxide field at inversion tight charge: 4.11 MV/cm
Oxide field if Q reached P_r: 29.0 MV/cm
Tunnelling barrier (rough): 3.1 eV
Tunnelling mass (rough): 0.5 m0
Tunnelling escape time: 8.1e-07 s
Gradient coefficient (rough): 5.0e-10 m3/F
g needed against depth-uniform ripples only: 2.5e-09 m3/F
Width limit, depth-uniform ripple, rough g: 1.43 nm
ALL CHECKS PASSED
```
